\section{Directionality of a thin grating above a reflecting substrate}

\subsection{Premises and conventions}

A silicon grating lies in oxide, and a planar mirror lies beneath it. The quantity sought is the upward fraction $\eta$: the power radiated upward, divided by the sum of the power radiated upward and the power that enters the mirror. The derivation rests on the following premises.

\begin{enumerate}
\item The oxide is lossless and nonmagnetic, has the real refractive index $n_1$, and fills the whole space above the mirror apart from the grating. No wave returns from above.
\item The grating is uniform along $y$ and periodic along $x$ with period $\Lambda$. The guided wave has its electric field along $y$ and a real propagation constant $\beta$, so its decay along $x$ is left out.
\item The grating is thin: its radiating current is a sheet in the plane $z=0$.
\item Rescattering is neglected. The current is set by the guided wave, and the wave reflected by the mirror crosses the grating plane without changing that current.
\item The mirror surface is the plane $z=-d$. The mirror is uniform along $x$ and $y$ and reflects with power reflectance $R<1$.
\end{enumerate}

Fields vary as $e^{-i\omega t}$, and $z$ points upward. The vacuum wavelength is $\lambda$, and $k_0=2\pi/\lambda=\omega/c$. Powers are time averages per unit area of the grating plane.

\subsection{The grating as a current sheet}

Let $\varepsilon(x,z)$ be the relative permittivity of the grating region. In that region the Amp\`ere--Maxwell law reads
\begin{equation}
\nabla\times\mathbf H=-i\omega\varepsilon_0\varepsilon\mathbf E
=-i\omega\varepsilon_0 n_1^2\mathbf E+\mathbf J,
\qquad
\mathbf J=-i\omega\varepsilon_0(\varepsilon-n_1^2)\mathbf E .
\end{equation}
The silicon is thereby replaced by a current $\mathbf J$ in uniform oxide. By premise 4 the field in $\mathbf J$ is that of the guided wave. By Bloch's theorem this field is $e^{i\beta x}$ times a function of period $\Lambda$. The factor $\varepsilon-n_1^2$ has the same period, so the current integrated over the grating thickness has the expansion
\begin{equation}
K(x)=\sum_m K_m e^{iq_mx},\qquad q_m=\beta-\frac{2\pi m}{\Lambda}.
\end{equation}

The oxide and the mirror are uniform along $x$. Each harmonic therefore produces a field with its own $q_m$, and the cross terms between different harmonics vanish when the energy flux is averaged over a period. The power balance can be drawn up for each harmonic separately.

A harmonic radiates into the oxide if $|q_m|<n_1k_0$. Let the harmonic $m=1$ radiate at the angle $\theta\ge0$ from the normal, measured in the oxide, and write $\beta=n_{\rm eff}k_0$. Then
\begin{equation}
n_{\rm eff}-\frac{\lambda}{\Lambda}=n_1\sin\theta,
\qquad
\Lambda=\frac{\lambda}{n_{\rm eff}-n_1\sin\theta}.
\label{eq:period}
\end{equation}
Eliminating $\Lambda$ gives, for the other harmonics,
\begin{equation}
\frac{q_m}{k_0}=(1-m)\,n_{\rm eff}+m\,n_1\sin\theta .
\end{equation}
For $m\le0$ this equals $n_{\rm eff}+|m|(n_{\rm eff}-n_1\sin\theta)$, which exceeds $n_1$ if $n_{\rm eff}>n_1$. If $n_{\rm eff}>2n_1\sin\theta$, the magnitude for $m\ge2$ is smallest at $m=2$, where it equals $n_{\rm eff}-2n_1\sin\theta$. Hence $m=1$ is the single radiating harmonic if
\begin{equation}
n_{\rm eff}>n_1(1+2\sin\theta).
\label{eq:single}
\end{equation}
This condition implies both $n_{\rm eff}>n_1$ and $n_{\rm eff}>2n_1\sin\theta$, and it is assumed from here on. The fraction $\eta$ refers to the harmonic $m=1$, whose amplitude and wave number are written $K$ and $q=n_1k_0\sin\theta$.

\subsection{Equal amplitudes upward and downward}

Write $E_y=u(z)e^{iqx}$. Faraday's law, $\nabla\times\mathbf E=i\omega\mu_0\mathbf H$, gives
\begin{equation}
H_x=\frac{i}{\omega\mu_0}\frac{\partial E_y}{\partial z},
\qquad
H_z=-\frac{i}{\omega\mu_0}\frac{\partial E_y}{\partial x}.
\label{eq:H}
\end{equation}
Inserting these into the $y$ component of the Amp\`ere--Maxwell law yields
\begin{equation}
u''+\kappa^2u=-i\omega\mu_0K\,\delta(z),
\qquad
\kappa=\sqrt{n_1^2k_0^2-q^2}=n_1k_0\cos\theta .
\label{eq:helm}
\end{equation}

Consider first the sheet without a mirror. Its waves travel away from $z=0$, and $u$ is continuous there, so
\begin{equation}
u(z)=A\,e^{i\kappa|z|}.
\end{equation}
Integrating Eq.~\eqref{eq:helm} across the sheet gives the jump of the derivative:
\begin{equation}
u'(0^+)-u'(0^-)=2i\kappa A=-i\omega\mu_0K,
\qquad
A=-\frac{\omega\mu_0K}{2\kappa}.
\label{eq:A}
\end{equation}
The upward and the downward wave thus have the same complex amplitude $A$, in magnitude and in phase.

The equality also holds for a layer of finite thickness $t<2d$ whose current density $j(z)$ is even about $z=0$. Superposing sheets gives
\begin{equation}
u(z)=-\frac{\omega\mu_0}{2\kappa}\int_{-t/2}^{t/2}j(z')\,e^{i\kappa|z-z'|}\,dz' .
\end{equation}
Above the layer the integral is $e^{i\kappa z}\int j\,e^{-i\kappa z'}dz'$, and below it is $e^{-i\kappa z}\int j\,e^{i\kappa z'}dz'$. For even $j$ both integrals equal $\int j\cos(\kappa z')\,dz'$. Under premise 4 the results below then apply with $d$ measured from the middle plane of the layer, provided that this integral is not zero.

\subsection{The field with the mirror}

Let $r=\sqrt R\,e^{i\phi}$ be the amplitude reflection coefficient of the mirror for $E_y$, referred to its surface $z=-d$. The downward wave $Ae^{-i\kappa z}$ arrives there with amplitude $Ae^{i\kappa d}$. The reflected wave starts with $rAe^{i\kappa d}$ and travels upward as
\begin{equation}
rAe^{i\kappa d}\,e^{i\kappa(z+d)}=A\sqrt R\,e^{ip}\,e^{i\kappa z},
\qquad
p=2\kappa d+\phi .
\label{eq:p}
\end{equation}
The round-trip phase $p$ contains the path in the oxide and the phase $\phi$ of the reflection. By premises 1 and 4 the reflected wave passes the sheet and does not return. The field is therefore
\begin{equation}
u(z)=
\begin{cases}
A\left(1+\sqrt R\,e^{ip}\right)e^{i\kappa z}, & z>0,\\[2pt]
A\left(e^{-i\kappa z}+\sqrt R\,e^{ip}e^{i\kappa z}\right), & -d<z<0 .
\end{cases}
\label{eq:field}
\end{equation}
The added wave is smooth at $z=0$, so $u$ stays continuous and its derivative keeps the jump in Eq.~\eqref{eq:A}.

\subsection{Power upward and power into the mirror}

The vertical energy flux is $S_z=-\tfrac12{\rm Re}(E_yH_x^*)$. With Eq.~\eqref{eq:H} it becomes
\begin{equation}
S_z=\frac{1}{2\omega\mu_0}\,{\rm Im}\left(u^*u'\right).
\label{eq:flux}
\end{equation}
For $u=ae^{i\kappa z}+be^{-i\kappa z}$ with real $\kappa$,
\begin{equation}
u^*u'=i\kappa\left[|a|^2-|b|^2+\left(ab^*e^{2i\kappa z}-a^*b\,e^{-2i\kappa z}\right)\right].
\end{equation}
The round bracket is a number minus its complex conjugate and hence imaginary. Multiplied by $i\kappa$ it is real and drops out of the flux, which leaves
\begin{equation}
S_z=\frac{\kappa}{2\omega\mu_0}\left(|a|^2-|b|^2\right).
\end{equation}
The fluxes of the two counter-propagating waves subtract without an interference term.

Let $S_0=\kappa|A|^2/(2\omega\mu_0)$ be the power that the sheet sends to each side without a mirror. Applied to Eq.~\eqref{eq:field}, the flux formula gives the upward power
\begin{equation}
P_\uparrow=S_0\left|1+\sqrt R\,e^{ip}\right|^2
=S_0\left(1+R+2\sqrt R\cos p\right)
\label{eq:up}
\end{equation}
and the power entering the mirror
\begin{equation}
P_\downarrow=S_0(1-R).
\label{eq:down}
\end{equation}
The upward power depends on $p$, because two waves travelling in the same direction interfere. The downward power does not, because one wave strikes the mirror and its amplitude is fixed by the source.

The sum of the two must equal the power supplied by the current. By Poynting's theorem this power is
\begin{equation}
-\tfrac12{\rm Re}\left[K^*u(0)\right]
=\frac{\kappa|A|^2}{\omega\mu_0}\,{\rm Re}\left(1+\sqrt R\,e^{ip}\right)
=2S_0\left(1+\sqrt R\cos p\right),
\label{eq:work}
\end{equation}
where $K=-2\kappa A/(\omega\mu_0)$ follows from Eq.~\eqref{eq:A}. Adding Eqs.~\eqref{eq:up} and \eqref{eq:down} gives the same expression. The mirror thus changes the total emission by the factor $1+\sqrt R\cos p$ at fixed current, because the reflected field acts on the current that emits it.

\subsection{The upward fraction and its extremes}

Dividing Eq.~\eqref{eq:up} by Eq.~\eqref{eq:work} gives
\begin{equation}
\boxed{\;
\eta(p)=\frac{1+R+2\sqrt R\cos p}{2+2\sqrt R\cos p}
=1-\frac{1-R}{2\left(1+\sqrt R\cos p\right)}
\;}
\label{eq:eta}
\end{equation}
Without reflection, $R=0$, this is $1/2$. For $0<R<1$, differentiation with respect to $\cos p$ gives
\begin{equation}
\frac{d\eta}{d(\cos p)}=\frac{\sqrt R\,(1-R)}{2\left(1+\sqrt R\cos p\right)^2}>0 .
\end{equation}
The fraction rises steadily with $\cos p$, so its extremes lie at $\cos p=\pm1$. With $1-R=(1-\sqrt R)(1+\sqrt R)$ they are
\begin{equation}
\boxed{\;\eta_{\max}=\frac{1+\sqrt R}{2}\quad(p=2\pi m)\;},
\qquad
\eta_{\min}=\frac{1-\sqrt R}{2}\quad(p=2\pi m+\pi),
\label{eq:max}
\end{equation}
with integer $m$. A target fraction $\eta_*\ge1/2$ can be reached if $R\ge(2\eta_*-1)^2$.

Setting $\eta=1/2$ in Eq.~\eqref{eq:eta} gives $1+\sqrt R\cos p=1-R$, that is, $\cos p=-\sqrt R$. The mirror therefore raises the upward fraction above one half for $\cos p>-\sqrt R$, a range of phases wider than half a cycle.

\subsection{Tolerance and average over the oxide thickness}

Let $p=2\pi m+\delta$ with $|\delta|\le\pi$. The fraction lost to the mirror, relative to its smallest value $(1-\sqrt R)/2$, is
\begin{equation}
\frac{1-\eta}{1-\eta_{\max}}=\frac{1+\sqrt R}{1+\sqrt R\cos\delta}.
\end{equation}
This ratio grows with $|\delta|$ and reaches 2 at
\begin{equation}
\cos\delta_2=-\frac{1-\sqrt R}{2\sqrt R},
\label{eq:delta}
\end{equation}
which has a real solution if $\sqrt R\ge1/3$. Since $p$ changes by $2\kappa$ per unit distance, the lost fraction stays below twice its minimum as long as the distance $d$ departs from its optimum by less than $\delta_2/(2\kappa)$.

If $d$ is spread evenly over one period $\pi/\kappa$, then $p$ is spread evenly over $2\pi$. The substitution $\tau=\tan(p/2)$ gives
\begin{equation}
\int_{-\pi}^{\pi}\frac{dp}{1+\sqrt R\cos p}
=\int_{-\infty}^{\infty}\frac{2\,d\tau}{(1+\sqrt R)+(1-\sqrt R)\tau^2}
=\frac{2\pi}{\sqrt{1-R}} .
\end{equation}
With Eq.~\eqref{eq:eta} the mean fraction is
\begin{equation}
\langle\eta\rangle=1-\tfrac12\sqrt{1-R}.
\label{eq:mean}
\end{equation}

\subsection{Reflection by a metal}

Let the mirror be a nonmagnetic metal with complex index $N=n_2+ik_2$, where $n_2,k_2>0$, thick enough to be treated as a half-space. The field in it is proportional to $e^{-i\kappa_2(z+d)}$, with
\begin{equation}
\kappa_2=\sqrt{N^2k_0^2-q^2}=a+ib,\qquad b>0 .
\end{equation}
This choice of root makes the field decay downward. Since $2ab={\rm Im}(N^2)k_0^2>0$, also $a>0$.

The tangential fields $E_y$ and $H_x$ are continuous at the surface, hence so are $u$ and $u'$. For an incident wave of unit amplitude and a transmitted amplitude $T$,
\begin{equation}
1+r=T,\qquad \kappa(1-r)=\kappa_2T,
\qquad\text{so}\qquad
r=\frac{\kappa-\kappa_2}{\kappa+\kappa_2}.
\end{equation}
The reflectance and its complement are
\begin{equation}
R=\frac{(\kappa-a)^2+b^2}{(\kappa+a)^2+b^2},
\qquad
1-R=\frac{4\kappa a}{(\kappa+a)^2+b^2}>0 .
\label{eq:R}
\end{equation}
The power $P_\downarrow$ is absorbed, because the flux in the metal decays to zero with depth.

For the phase, multiply the numerator of $r$ by the conjugate of the denominator:
\begin{equation}
(\kappa-\kappa_2)(\kappa+\kappa_2^*)=\kappa^2-a^2-b^2-2i\kappa b .
\end{equation}
If $a^2+b^2>\kappa^2$, both parts are negative, and
\begin{equation}
\phi=-\pi+\psi,
\qquad
\psi=\arctan\frac{2\kappa b}{a^2+b^2-\kappa^2}.
\label{eq:phi}
\end{equation}
The condition $p=2\pi m$ then fixes the best distances between the grating plane and the mirror:
\begin{equation}
d_m=\frac{(2m+1)\pi-\psi}{2\kappa},\qquad m=0,1,2,\ldots
\label{eq:dm}
\end{equation}
They are spaced by $\pi/\kappa=\lambda/(2n_1\cos\theta)$. The angle $\psi$ makes each of them shorter than the corresponding distance for a reflection phase of $-\pi$.

\subsection{Numerical illustration}

Consider a model silicon grating in oxide above an aluminium layer, at a wavelength of 1310 nm. The grating radiates at 8 degrees from the normal in the oxide, and its plane lies 2000 nm above the metal. The optical constants are assumed: $n_1=1.45$ for the oxide, $n_2=1.3$ and $k_2=13$ for the aluminium, and $n_{\rm eff}=2.8$ for the guided wave. The results are those of this model.

Equation~\eqref{eq:period} gives a grating period of 504 nm. The right-hand side of condition~\eqref{eq:single} is 1.85, which is below $n_{\rm eff}$, so one harmonic radiates.

In units of $k_0$ the vertical wave numbers are $\kappa=1.436$, $a=1.300$ and $b=13.00$. Equations~\eqref{eq:R} and \eqref{eq:phi} give
\begin{equation}
R=0.9577,\qquad \sqrt R=0.9786,\qquad \psi=0.218\ \text{rad}.
\end{equation}
By Eq.~\eqref{eq:max} the upward fraction can reach 0.9893, and it falls to 0.0107 at the worst distance.

The best distances repeat every 456 nm. The one nearest to the chosen distance is $d_4$, at 2037 nm. The chosen distance differs from it by 36.9 nm, which corresponds to a phase error of magnitude 0.509 rad. With $\cos p=0.873$, Eq.~\eqref{eq:eta} yields
\begin{equation}
\eta=0.9886,\qquad 1-\eta=0.0114.
\end{equation}
At fixed current the total emission is 1.85 times that without a mirror.

By Eq.~\eqref{eq:delta} the fraction absorbed in the metal doubles from its minimum at a departure of 115 nm from $d_4$. The chosen distance lies within this tolerance. Averaged over one period of the distance, Eq.~\eqref{eq:mean} gives an upward fraction of 0.897.